Saturation of the midplane electron density in a double-gate film

## The result

An undoped semiconductor film of thickness t lies between two identical gates held at the same voltage. As that voltage rises, the electron density at the middle of the film, n0, rises too, but it stays below

n_sat = 2π² ε kT / (q² t²)

and tends to this value as the gate voltage grows without limit. Here ε is the permittivity of the film, T the temperature, k Boltzmann's constant and q the positive elementary charge. The limit is proportional to T/t² and contains neither the intrinsic density nor any property of the gate stack.

The statement belongs to a classical model. The electrons obey Boltzmann statistics, holes and fixed charges are absent, ε is constant, and the electron quasi-Fermi level is flat across the film. The film is long, so that far from its ends the potential depends on the coordinate x across the film alone. The surfaces are at x = ±t/2, and a prime means d/dx.

## First derivation: integrating the potential

Let v = kT/q be the thermal voltage. Measure the potential ψ from the electron quasi-Fermi potential, with its zero chosen so that ψ = 0 gives the intrinsic density n_i. Then

n = n_i exp(ψ/v).

The charge density is −qn, and Poisson's equation εψ'' = −(charge density) becomes

ψ'' = (q n_i/ε) exp(ψ/v).   (1)

Identical gates make ψ even in x, so ψ'(0) = 0. Multiply (1) by ψ'. The left side becomes (ψ'²/2)'. On the right, n' = nψ'/v, so nψ' = vn' and the product is (qv/ε)n'. Integrating from the midplane, where ψ' = 0 and n = n0, and using qv = kT, gives

εψ'²/2 = kT (n − n0).   (2)

The left side is the electrostatic stress of the field and the right side is the excess of electron pressure over its midplane value. A strong surface field therefore requires a dense surface layer, but (2) alone does not limit n0. The limit comes from the distance over which the density rises.

In the right half of the film ψ' is positive, because ψ'' > 0 and ψ'(0) = 0. Equation (2) then gives

n' = nψ'/v = (n/v) √[2kT(n − n0)/ε].   (3)

Since n ≥ n0, write n = n0 sec²θ with θ = 0 at the midplane. Then

n' = 2n0 sec²θ tan θ · θ',
n − n0 = n0 tan²θ.

Put both into (3):

2n0 sec²θ tan θ · θ' = (n0 sec²θ/v) tan θ √(2kT n0/ε).

For x > 0 the common factor n0 sec²θ tan θ is not zero and may be cancelled. (The constant density n = n0 also satisfies (3), but it violates (1), which requires ψ'' > 0.) What remains is

θ' = √(2kT n0/ε)/(2v) = √[q² n0/(2εkT)] ≡ κ.

The last form follows from 1/v = q/(kT). So θ = κx, and

n(x) = n0 sec²(κx),   n0 = 2εkT κ²/q².   (4)

The left half follows by symmetry. For a given n0, the density (4) diverges at x = π/(2κ), a finite distance from the midplane. The film must end before that point. With β = κt/2, this means 0 < β < π/2. Substituting κ = 2β/t in (4) gives

n0 = 8εkT β²/(q² t²) = (2β/π)² n_sat,   (5)

so n0 < n_sat.

It remains to show that the gates can bring β as close to π/2 as desired. Let C be the capacitance per area of one gate stack. Let U be the gate voltage less the work-function offset and less the electron quasi-Fermi potential, so that U and ψ have the same reference. With no charge at the interface or in the insulator, continuity of displacement at x = t/2 reads

C[U − ψ(t/2)] = εψ'(t/2).   (6)

From (4),

ψ = v ln(n0/n_i) − 2v ln cos(κx),
ψ' = 2vκ tan(κx).

At the surface κx = β, and the slope is (4v/t)β tan β. Insert these in (6), divide by Cv, and define r = ε/(Ct):

U/v = ln(n0/n_i) − 2 ln cos β + 4rβ tan β.   (7)

The three terms are the midplane potential, the rise from midplane to surface, and the drop across the stack, all in units of v. By (5), n0 increases with β, and the other two terms increase as well. The right side runs from −∞ at β → 0 to +∞ at β → π/2. Each U therefore has one β, and β → π/2 as U → ∞. Equation (5) then gives n0 → n_sat.

The constants n_i and r determine the voltage at which a given β is reached. They do not enter the value of n0 at β = π/2, which is why the limit is independent of them.

## Second derivation: force balance and a linear equation

The same upper bound follows without the intrinsic density, the gate stack or the symmetry of the film. Symmetry is used only afterwards, to show that the bound is approached. Start from the balance of forces on the electrons. Their pressure is nkT, and the electric force per volume is (−qn)(−ψ') = qnψ'. With no current across the film,

kT n' = qnψ'.   (8)

Define g = ψ'/(2v). Equation (8) and Poisson's equation become

n' = 2gn,   g' = qn/(2εv).   (9)

Now consider the quantity K = g' − g². Its derivative is

K' = qn'/(2εv) − 2gg'
   = q(2gn)/(2εv) − 2g · qn/(2εv) = 0,

so K has the same value throughout the film.

Next let f = 1/√n. Differentiating and using (9),

f' = −n'/(2n^(3/2)) = −gf,
f'' = −g'f − gf' = −(g' − g²)f.

Hence

f'' = −K f.   (10)

The nonlinear problem has become the equation of a standing wave for the inverse square root of the density. Suppose the density has a minimum n_min at a point x_m inside the film. There n' = 0, so g = 0 and

K = q n_min/(2εv) > 0.   (11)

The solution of (10) with zero slope at x_m is

f = cos[√K (x − x_m)]/√n_min.

A finite density requires f > 0 everywhere in the film, surfaces included. The film must therefore fit strictly between two neighbouring zeros of the cosine, which are π/√K apart:

t < π/√K,   or   K < π²/t².

With (11) and v = kT/q,

n_min < 2π² εv/(q t²) = 2π² εkT/(q² t²) = n_sat.   (12)

This bound holds for unequal gates too, provided the density minimum lies inside the film. For identical gates x_m = 0, n_min = n0 and K = κ².

To see that the bound is approached, use the charge instead of the gate voltage. Let N be the number of electrons per area in the whole film. Integrating εψ'' = qn across a symmetric film gives 2εψ'(t/2) = qN, so

g(t/2) = qN/(4εv).

But g = −f'/f = √K tan(√K x) for x_m = 0. At the surface, therefore,

√K tan(√K t/2) = qN/(4εv).   (13)

As N → ∞ the right side diverges. Because √K is bounded by π/t, the tangent must diverge, so √K t/2 → π/2 and n0 → n_sat. Within this model, any means of adding electrons symmetrically and without limit leads to the same midplane density.

## What each derivation assumes

Both derivations need a flat quasi-Fermi level, constant ε, no fixed charge and a pressure proportional to density. They differ in what else they use and in what they deliver.

The first assumes identical gates, a linear capacitor for each stack and a known n_i. In return it gives n0 at a stated gate voltage through (7). The second needs only the forces and charges inside the film. It bounds the minimum density under unequal gates, but by itself it does not say which voltage produces a given N.

They also fail differently when the physics is changed. For degenerate electrons the first integral survives in the form εψ'²/2 = P(n) − P(n0), with P the electron pressure, but the secant profile does not. In the second route K is then no longer constant in general, because n' = 2gn relied on P = nkT. A uniform donor density N_D also spoils K. Poisson's equation becomes g' = q(n − N_D)/(2εv), and the calculation above then gives

K' = q g N_D/(εv),

which vanishes only where g = 0. The effect is small when N_D is far below n0.

## Weak inversion and the approach to the limit

For small β, β tan β ≈ β² and −2 ln cos β ≈ β². Equation (7) becomes

U/v ≈ ln(n0/n_i) + (1 + 4r)β².

When (1 + 4r)β² is much less than 1,

n0 ≈ n_i exp(U/v).

The film is then nearly uniform, and its middle follows the gate exponentially. This law must break down by the voltage at which it would reach n_sat, namely U = v ln(n_sat/n_i).

At the other end, write (13) with √K = 2β/t and multiply by t/2:

S ≡ β tan β = q²Nt/(8εkT).

Let δ = π/2 − β. Then tan β = cot δ = 1/δ + O(δ), and

S = (π/2 − δ) cot δ = π/(2δ) − 1 + O(δ).

To this order δ = (π/2)/(1 + S). By (5),

n0/n_sat = (1 − 2δ/π)² ≈ [S/(1 + S)]² ≈ 1 − 2/S.   (14)

The relative shortfall is 2/S = 16εkT/(q²Nt) at leading order. It falls slowly, as the inverse of the sheet density.

The profile shows where further electrons go. The sheet density in the inner half, |x| < t/4, is

N_in = 2∫₀^(t/4) n0 sec²(κx) dx = (2n0/κ) tan(β/2) = n0 t tan(β/2)/β.

As β → π/2 this tends to 2n_sat t/π, a finite value, while N diverges. The surplus collects at the surfaces and screens the middle from the gates.

The limit can also be read as a screening condition. With the midplane Debye length L = √[εkT/(q²n0)], setting n0 = n_sat gives t = √2 π L, or about 4.4 L. A thinner film has to hold a denser middle before its surfaces can screen it. A hotter one does too, since heat lengthens L at fixed density.

## A silicon film with a high-k stack

Take t = 20 nm of silicon at 300 K, with relative permittivity 11.7 and n_i = 1.0×10¹⁰ cm⁻³. Each stack has 0.5 nm of silicon dioxide (relative permittivity 3.9) and 2.5 nm of a hafnium-oxide-like dielectric (20). These are rough typical values. The equivalent oxide thickness is

0.5 + 2.5 × 3.9/20 = 0.9875 nm,

which gives C = 3.50 μF/cm² and r = 0.148. With v = 0.025852 V and ε = 11.7 × 8.854×10⁻¹² F/m,

n_sat = 2π² × 1.036×10⁻¹⁰ × 0.025852 / [1.602×10⁻¹⁹ × (20×10⁻⁹)²]
      = 8.25×10²³ m⁻³ = 8.25×10¹⁷ cm⁻³.

Solving (7) gives:

U (V)   n0 (cm⁻³)    N (cm⁻²)     n0/n_sat
0.2     2.29×10¹³    4.58×10⁷     0.00003
0.4     4.26×10¹⁶    8.89×10¹⁰    0.052
0.6     5.63×10¹⁷    3.10×10¹²    0.682
0.8     7.19×10¹⁷    9.39×10¹²    0.872
1.0     7.63×10¹⁷    1.68×10¹³    0.925
1.2     7.82×10¹⁷    2.47×10¹³    0.948

The exponential law would reach n_sat at U = 0.471 V, and the table changes character near that voltage. From 0.8 to 1.2 V the sheet density grows by a factor of 2.6 and the midplane density by 9 %.

At U = 1.0 V the root is β = 1.5108, so n0/n_sat = (2 × 1.5108/π)² = 0.925. The voltage divides, as in (7), into 0.469 V at the midplane, 0.146 V from midplane to surface, and 4rSv = 4 × 0.148 × 25.15 × 0.02585 = 0.385 V across the stack. The estimate 2/S = 0.080 compares with an actual shortfall of 0.075, and the unexpanded form in (14) reproduces n0/n_sat to about one part in ten thousand.

A numerical solution of Poisson's equation on a mesh shows the screening directly. Between 0.2 and 0.3 V, 50 % of the added electrons enter the inner half of the film, as expected for uniform filling. Between 1.0 and 1.2 V the share is 0.4 %.

The scaling was tested by integrating (1) outward from the midplane, without using the secant solution. At U = 100 V, a mathematical limit that no stack could bear, n0 is 0.9997 n_sat. With U and C held at that setting, the fitted power of T between 200 and 400 K at fixed t is 0.9997, although n_i was allowed to change with temperature. The fitted power of t between 10 and 40 nm at 300 K is −1.9997.

At a usable voltage the temperature law is less clean. With U = 1.0 V and the same film and stack, raising T from 300 to 400 K increases n0 by 30 %, to 9.9×10¹⁷ cm⁻³, while n_sat increases by 33 %. By (14) the relative shortfall at a given N is itself proportional to T at leading order.

## Where the classical model fails

The middle of this film is dilute: at U = 1.0 V, n0 is about 3 % of the effective density of states of the conduction band, 2.74×10¹⁹ cm⁻³. The surface is not. The model puts 2.1×10²⁰ cm⁻³ there, 7.7 times the density of states, so Boltzmann statistics fail in the layer that does the screening.

Solving Poisson's equation with Fermi-Dirac statistics at the same U gives n0 = 8.2×10¹⁷ cm⁻³, 7 % above the Boltzmann value. At 1.2 V it gives 8.6×10¹⁷ cm⁻³, which already exceeds n_sat. The classical bound is therefore not a bound for degenerate electrons. The direction can be understood from the first integral. At a given potential, Fermi-Dirac statistics give fewer electrons than Boltzmann statistics, hence a smaller field and a slower rise towards the surface. Starting from the same midplane potential, the film would therefore reach its surface with a lower potential and a smaller field, and by (6) it would need a smaller U. At the same U the midplane potential must then be higher. The middle is dilute, so its density still follows the potential almost as in the Boltzmann case, and it rises too.

Confinement matters more. A self-consistent Schrödinger-Poisson calculation for a film with (100) surfaces included both groups of silicon valleys, with masses 0.92 and 0.19 electron masses across the film, and impenetrable walls at the surfaces. Other surface orientations have other masses across the film and give somewhat different numbers. At U = 1.0 V it gives n0 = 1.01×10¹⁸ cm⁻³, 32 % above the Boltzmann value at the same U, and a sheet density 27 % lower. The calculation also uses Fermi-Dirac statistics, so the effect of confinement alone is the comparison with the Fermi-Dirac value above: n0 is 23 % higher. From 1.0 to 1.2 V this n0 rises by 1.7 % while N rises by 48 %. The weak dependence on gate voltage thus persists over this interval, but at a level above n_sat. This calculation omits exchange and correlation, nonparabolic bands and penetration into the oxide, so it is a better model and not a final value.

The other effects estimated for this example are small, with the classical charge at U = 1.0 V:

- Breakdown: the fields are 3.9 MV/cm in the silicon dioxide and 0.76 MV/cm in the high-k layer, against rough limits of 10 and 4 MV/cm.
- Tunnelling: a WKB estimate with rough barriers and masses gives a leakage of order 1 A/cm² per gate. For a 1 μm gate fed from one end, with a mobility of 300 cm²/Vs, the quasi-Fermi potential drops by about 10⁻⁵ V along the film, far less than v. The leakage depends exponentially on the rough inputs. A high-k barrier of 1.2 eV and a tunnelling mass of 0.11 electron masses, in place of 1.5 eV and 0.2, raise it to about 10² A/cm² and the drop to about 10⁻³ V, which is still well below v.
- Finite length: a small lateral disturbance decays over 3.3 nm in the filled film and 8.2 nm in the empty one, both short beside 1 μm.
- Other charges: the midplane hole density is about 10² cm⁻³, and a residual doping of 10¹⁵ cm⁻³ would be 0.13 % of n0.

The film and stack are illustrative and do not describe a particular device. Among the neglected effects sized here, confinement moves the midplane density most, by 23 % beyond the Fermi-Dirac value at U = 1.0 V. In thinner films the factor 1/t² would predict a higher density, 3.3×10¹⁸ cm⁻³ at 10 nm and 300 K, but confinement and degeneracy also change the midplane density there. With the same stack, the Schrödinger-Poisson model gives 6.3×10¹⁸ cm⁻³ at 10 nm and U = 1.0 V, about twice the classical limit, and 9 % more at 1.2 V. At 5 nm it gives 2.8×10¹⁹ cm⁻³ at 1.0 V and 27 % more at 1.2 V, so the midplane density does not level off over that interval. In such thin films the classical formula gives only the order of magnitude of the midplane density, and its saturation with gate voltage should not be relied on. The remaining figures for the example are in the numerical output.

Calculated quantities

```
film thickness 20 nm, temperature 300 K
relative permittivities: Si 11.7, SiO2 3.9, high-k 20.0
SiO2 0.5 nm, high-k 2.5 nm
equivalent oxide thickness 0.9875 nm
stack capacitance 3.497 uF/cm2
thermal voltage 25.852 mV
intrinsic density 1.0e+10 cm^-3
r = eps/(C t) = 0.14812
saturation density 8.2487e+17 cm^-3 = 8.2487e+23 m^-3
U (V), n0 (cm^-3), n_surface (cm^-3), N (cm^-2), n0/n_sat
0.2  2.290e+13  2.290e+13  4.580e+07  0.00003
0.4  4.256e+16  4.847e+16  8.892e+10  0.05159
0.5  3.228e+17  1.048e+18  9.851e+11  0.39130
0.6  5.629e+17  7.730e+18  3.096e+12  0.68236
0.8  7.192e+17  6.671e+19  9.394e+12  0.87194
1.0  7.631e+17  2.123e+20  1.682e+13  0.92507
1.2  7.820e+17  4.564e+20  2.468e+13  0.94798
main case U = 1.0 V: beta 1.51080 rad, S 25.153
n0/n_sat from S/(1+S) squared 0.92499
first-order shortfall 2/S 0.0795, actual 0.0749
midplane potential 0.4692 V
surface potential 0.6147 V
midplane potential limit 0.4712 V
shooting n0 at U = 100 V (limit only): 0.99969 n_sat
fitted power of T, 200 to 400 K: 0.9997
fitted power of t, 10 to 40 nm: -1.9997
added charge in inner half, 0.2 to 0.3 V: 49.96 %
added charge in inner half, 1.0 to 1.2 V: 0.38 %
band density of states Nc 2.744e+19 cm^-3
Boltzmann surface density / Nc 7.74
U 1.0 V, Fermi-Dirac n0 8.182e+17 cm^-3, N 1.596e+13 cm^-2
U 1.0 V, Schroedinger-Poisson n0 1.006e+18 cm^-3, N 1.228e+13 cm^-2
U 1.2 V, Fermi-Dirac n0 8.588e+17 cm^-3, N 2.312e+13 cm^-2
U 1.2 V, Schroedinger-Poisson n0 1.022e+18 cm^-3, N 1.817e+13 cm^-2
silicon masses: 0.92, 0.19 electron masses
lowest level above surface band edge 0.151 eV
surface field in Si 1.301 MV/cm
SiO2 field 3.90 MV/cm, rough limit 10 MV/cm
high-k field 0.76 MV/cm, rough limit 4 MV/cm
rough barriers 3.1, 1.5 eV; masses 0.5, 0.2 m0
WKB transmission 1.7e-08, leakage 8.3e-01 A/cm2
gate length 1 um, mobility 300 cm2/Vs
lateral quasi-Fermi drop from leakage 1.0e-05 V
lateral decay length: on 3.31, empty 8.18 nm
midplane hole density 1.3e+02 cm^-3
residual doping 1e15 cm^-3 over n0: 1.3e-03
400 K, U 1.0 V: n0 9.935e+17 cm^-3
400 K: n_sat 1.100e+18 cm^-3
```
